# The fastest-growing wrinkle of a compressed plate on a deep viscous liquid: a numerical check

```python
# Result under test: a plate (bending stiffness D, compressive force per width N)
# bonded to a deep liquid of viscosity eta wrinkles with growth rate
#   s(k) = (N k - D k^3) / (2 eta),  fastest at k = sqrt(N/(3D)), s = N k/(3 eta).
# k: wavenumber, H: liquid depth, h: plate thickness, z: height (liquid at z < 0).
# Surface motion of the liquid: tangential U sin(kx), normal W cos(kx).
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import brentq, minimize_scalar


def chebyshev_matrix(n):
    x = np.cos(np.pi * np.arange(n + 1) / n)
    c = np.ones(n + 1)
    c[0] = c[-1] = 2.0
    c *= (-1.0) ** np.arange(n + 1)
    diff = x[:, None] - x[None, :]
    d = np.outer(c, 1 / c) / (diff + np.eye(n + 1))
    return d - np.diag(d.sum(axis=1))


def surface_drag(depth_k, n=44):
    """Tractions (shear, normal) in units eta*k for unit U and unit W.

    Solves the Stokes problem with a rigid no-slip floor at depth k*H."""
    d1 = chebyshev_matrix(n) * 2 / depth_k
    d2 = d1 @ d1
    d3 = d2 @ d1
    one = np.eye(n + 1)
    a = (d2 - one) @ (d2 - one)
    a[0], a[1], a[n], a[n - 1] = one[0], d1[0], one[n], d1[n]
    rhs = np.zeros((n + 1, 2))
    rhs[1, 0] = -1.0   # unit tangential velocity: U = -W'
    rhs[0, 1] = 1.0    # unit normal velocity
    f = np.linalg.solve(a, rhs)
    shear = -(d2[0] @ f + f[0])
    normal = 3 * (d1[0] @ f) - d3[0] @ f
    return np.array([shear, normal])


def sheet_stiffness(k, force, bend):
    """Restoring force per area and amplitude, from nonlinear sheet energy."""
    amp = 1e-3 / k
    phase = 2 * np.pi * np.arange(64) / 64
    slope = -amp * k * np.sin(phase)
    arc = np.sqrt(1 + slope**2)
    curvature = -amp * k**2 * np.cos(phase) / arc**3
    energy = np.mean(0.5 * bend * curvature**2 * arc - force * (arc - 1))
    return 4 * energy / amp**2


def numerical_maximum(force, bend, visc, depth):
    ks = np.linspace(0.6, 1.6, 25)
    rate = np.array([-sheet_stiffness(k, force, bend)
                     / (visc * k * surface_drag(k * depth)[1, 1]) for k in ks])
    scale = np.max(np.abs(rate))
    fit = np.polynomial.Polynomial.fit(ks, rate / scale, 8)
    best = minimize_scalar(lambda k: -fit(k), bounds=(0.6, 1.6),
                           method="bounded", options={"xatol": 1e-9})
    return best.x, -best.fun * scale


# --- closed flow field: symbolic check of equations, tractions, dissipation
x, z = sp.symbols("x z", real=True)
ks_, mu, V = sp.symbols("k mu V", positive=True)
ux = V * ks_ * z * sp.exp(ks_ * z) * sp.sin(ks_ * x)
uz = V * (1 - ks_ * z) * sp.exp(ks_ * z) * sp.cos(ks_ * x)
pr = -2 * mu * ks_ * V * sp.exp(ks_ * z) * sp.cos(ks_ * x)
lap = lambda f: sp.diff(f, x, 2) + sp.diff(f, z, 2)
assert sp.simplify(sp.diff(ux, x) + sp.diff(uz, z)) == 0
assert sp.simplify(mu * lap(ux) - sp.diff(pr, x)) == 0
assert sp.simplify(mu * lap(uz) - sp.diff(pr, z)) == 0
szz = (-pr + 2 * mu * sp.diff(uz, z)).subs(z, 0)
sxz = (mu * (sp.diff(ux, z) + sp.diff(uz, x))).subs(z, 0)
assert sp.simplify(szz - 2 * mu * ks_ * V * sp.cos(ks_ * x)) == 0
assert sp.simplify(sxz) == 0
exz = (sp.diff(ux, z) + sp.diff(uz, x)) / 2
heat = sp.simplify(2 * mu * (sp.diff(ux, x)**2 + sp.diff(uz, z)**2 + 2 * exz**2))
heat_x = sp.integrate(sp.expand(heat), (x, 0, 2 * sp.pi / ks_)) * ks_ / (2 * sp.pi)
heat_area = sp.integrate(sp.simplify(heat_x), (z, -sp.oo, 0))
assert sp.simplify(heat_area - mu * ks_ * V**2) == 0

# --- numerical Stokes solution: deep drag is 2 eta k, without cross-coupling
deep = surface_drag(20.0)
mesh_shift = abs(deep[1, 1] - surface_drag(20.0, 34)[1, 1])
assert np.allclose(deep, 2 * np.eye(2), atol=2e-5)
assert mesh_shift < 2e-5
# long-wave sliding of a film that is free to lift meets the drag eta/H
q_small = 0.05
zs = surface_drag(q_small)
slide = (zs[0, 0] - zs[0, 1] * zs[1, 0] / zs[1, 1]) * q_small
assert abs(slide - 1) < 5e-3

# --- growth curve from numerical drag and numerical sheet energy
tN, tD, tEta = 1.7, 0.6, 1.3
k_deep, s_deep = numerical_maximum(tN, tD, tEta, 25.0)
k_law = np.sqrt(tN / (3 * tD))
assert abs(k_deep / k_law - 1) < 2e-4
assert abs(s_deep / (tN * k_law / (3 * tEta)) - 1) < 5e-5
k_thin, _ = numerical_maximum(tN, tD, tEta, 0.03)
k_thin_law = np.sqrt(2 * tN / (3 * tD))
assert abs(k_thin / k_thin_law - 1) < 1e-3
k_cut = brentq(lambda k: sheet_stiffness(k, tN, tD), 1.0, 2.5)
assert abs(k_cut / np.sqrt(tN / tD) - 1) < 1e-5

# --- example: SiGe film on softened glass; all inputs are rough typical values
h, strain, E, nu, C44 = 30e-9, 0.01, 130e9, 0.28, 80e9
H, eta, G_glass = 1e-6, 1e10, 30e9
rho_glass, rho_film, gamma, seed = 2300.0, 3000.0, 1.0, 0.3e-9
N = E * strain * h / (1 - nu)
D = E * h**3 / (12 * (1 - nu**2))
km = np.sqrt(N / (3 * D))
sm = N * km / (3 * eta)

# film formulas against the full cubic stiffness tensor
compliance = (np.eye(3) * (1 + nu) - nu) / E
c3 = np.linalg.inv(compliance)
C = np.zeros((3, 3, 3, 3))
for i in range(3):
    for j in range(3):
        C[i, i, j, j] = c3[i, j]
        if i != j:
            C[i, j, i, j] = C[i, j, j, i] = C44


def plate_modulus(angle):
    c, s = np.cos(angle), np.sin(angle)
    r = np.array([[c, s, 0], [-s, c, 0], [0, 0, 1]])
    t = np.einsum("ai,bj,ck,dl,ijkl->abcd", r, r, r, r, C, optimize=True)
    return t[0, 0, 0, 0] - t[0, 0, 2, 2]**2 / t[2, 2, 2, 2]


e_out = -2 * strain * C[2, 2, 0, 0] / C[2, 2, 2, 2]
eps = np.diag([strain, strain, e_out])
stress = np.einsum("ijkl,kl->ij", C, eps)
assert abs(stress[0, 0] * h / N - 1) < 1e-10 and abs(stress[2, 2]) < 1.0
Q100, Q110 = plate_modulus(0.0), plate_modulus(np.pi / 4)
zq, wq = np.polynomial.legendre.leggauss(4)
D_tensor = Q100 * np.sum(wq * (zq * h / 2)**2) * h / 2
assert abs(D_tensor / D - 1) < 1e-10
km_tensor = np.sqrt(stress[0, 0] * h / (3 * D_tensor))
assert abs(km_tensor * h / (2 * np.sqrt((1 + nu) * strain)) - 1) < 1e-10
angles = np.linspace(0, np.pi / 2, 91)
moduli = np.array([plate_modulus(a) for a in angles])
assert moduli.min() > Q100 * (1 - 1e-12) and np.argmax(moduli) == 45


# --- neglected effects: numerical maximum of each changed growth law
def shifted(rate):
    best = minimize_scalar(lambda q: -rate(q * km) / sm, bounds=(0.5, 1.5),
                           method="bounded", options={"xatol": 1e-10})
    return 100 * (best.x - 1), 100 * (-best.fun - 1)


def rate_plain(k):
    return (N * k - D * k**3) / (2 * eta)


def rate_bond(k):
    # plate stretches in its plane and is held at its lower face, h/2 off centre
    c = k * h / 2
    drag = 2 * eta * k * np.array([[1, -c], [-c, 1 + c * c]])
    stiff = np.diag([Q100 * h * k**2, D * k**4 - N * k**2])
    return np.max(np.linalg.eigvals(-np.linalg.solve(drag, stiff)).real)


def rate_shear(k):
    soft = 1 + D * k**2 / (5 / 6 * C44 * h)
    return (N * k - D * k**3 / soft) / (2 * eta)


def rate_tension(k):
    return ((N - gamma) * k - D * k**3) / (2 * eta)


def rate_110(k):
    return (N * k - D * Q110 / Q100 * k**3) / (2 * eta)


plain = shifted(rate_plain)
assert max(abs(plain[0]), abs(plain[1])) < 1e-4
offset = (km * h / 2)**2
assert abs(rate_bond(km) * (1 + offset) / sm - 1) < 5e-4
depth_drag = surface_drag(km * H)[1, 1] / 2 - 1
assert abs(depth_drag) < 1e-3

# --- end of the linear stage: N has dropped by 10 percent
A_end = h * np.sqrt(0.1)
ph = 2 * np.pi * np.arange(64) / 64
excess = np.mean(np.sqrt(1 + (A_end * km * np.sin(ph))**2) - 1)
loss = Q100 * h * excess / N
assert abs(loss / (A_end / h)**2 - 1) < 5e-3
folds = np.log(A_end / seed)
t_end = folds / sm
half = lambda q: 2 * folds * (1 - rate_plain(q * km) / sm) - np.log(2)
q_lo, q_hi = brentq(half, 1e-3, 1), brentq(half, 1, 1.7)
edge = np.sqrt(Q100 * h * H * t_end / eta)

print("TESTS IN ROUND MODEL UNITS (N=%.1f, D=%.1f, eta=%.1f)" % (tN, tD, tEta))
print(f"deep drag / (eta k), numerical: {deep[1, 1]:.5f}")
print(f"its change from 34 to 44 mesh intervals: {mesh_shift:.1e}")
print(f"deep: fastest k numerical {k_deep:.4f}, sqrt(N/3D) {k_law:.4f}")
print(f"deep: largest rate numerical {s_deep:.4f}, "
      f"N k/(3 eta) {tN * k_law / (3 * tEta):.4f}")
print(f"thin: fastest k numerical {k_thin:.4f}, sqrt(2N/3D) {k_thin_law:.4f}")
print(f"cut-off k numerical {k_cut:.4f}, sqrt(N/D) {np.sqrt(tN / tD):.4f}")
print("EXAMPLE INPUTS (rough typical values)")
print(f"film thickness {h * 1e9:.0f} nm, biaxial strain {100 * strain:.1f} %")
print(f"film E {E / 1e9:.0f} GPa, nu {nu:.2f}, C44 {C44 / 1e9:.0f} GPa")
print(f"glass depth {H * 1e6:.1f} um, viscosity {eta:.1e} Pa s")
print(f"glass shear modulus {G_glass / 1e9:.0f} GPa")
print(f"densities: glass {rho_glass:.0f}, film {rho_film:.0f} kg/m3")
print(f"total surface tension {gamma:.1f} N/m, seed {seed * 1e9:.1f} nm")
print("EXAMPLE RESULTS")
print(f"film stress {N / h / 1e9:.3f} GPa, N {N:.2f} N/m")
print(f"bending stiffness D {D:.3e} N m = {D / constants.e:.3e} eV")
print(f"fastest k {km * 1e-6:.3f} rad/um, k h {km * h:.4f}, k H {km * H:.2f}")
print(f"fastest wavelength {2 * np.pi / km * 1e9:.0f} nm")
print(f"cut-off wavelength {2 * np.pi / np.sqrt(N / D) * 1e9:.0f} nm")
print(f"largest growth rate {sm:.4e} 1/s, e-fold time {1 / sm:.1f} s")
print(f"amplitude at 10 % loss of N: {A_end * 1e9:.2f} nm")
print(f"e-folds from seed {folds:.2f}, time {t_end:.0f} s")
print(f"half-power band then: k/k_m from {q_lo:.3f} to {q_hi:.3f}")
print("NEGLECTED EFFECTS (change of fastest k, change of largest rate)")
for name, law in [("bond at lower face", rate_bond),
                  ("transverse shear", rate_shear),
                  ("surface tension", rate_tension),
                  ("wave along <110> instead of <100>", rate_110)]:
    dk, ds = shifted(law)
    print(f"{name}: {dk:+.2f} %, {ds:+.2f} %")
print(f"plate modulus <100> {Q100 / 1e9:.1f}, <110> {Q110 / 1e9:.1f} GPa")
print(f"finite glass depth: drag change {100 * depth_drag:.4f} %")
print(f"glass elasticity: rate x relaxation time {sm * eta / G_glass:.2e}")
print(f"gravity / compression term "
      f"{rho_glass * constants.g / (N * km**2):.1e}")
print(f"liquid inertia / viscous term {rho_glass * sm / (eta * km**2):.1e}")
print(f"film inertia / compression term "
      f"{rho_film * h * sm**2 / (N * km**2):.1e}")
print(f"reach of stress relief from a film edge {edge * 1e6:.1f} um")
print("finished without a failed check")
```

It prints:

```
TESTS IN ROUND MODEL UNITS (N=1.7, D=0.6, eta=1.3)
deep drag / (eta k), numerical: 2.00000
its change from 34 to 44 mesh intervals: 1.4e-10
deep: fastest k numerical 0.9718, sqrt(N/3D) 0.9718
deep: largest rate numerical 0.4236, N k/(3 eta) 0.4236
thin: fastest k numerical 1.3743, sqrt(2N/3D) 1.3744
cut-off k numerical 1.6833, sqrt(N/D) 1.6833
EXAMPLE INPUTS (rough typical values)
film thickness 30 nm, biaxial strain 1.0 %
film E 130 GPa, nu 0.28, C44 80 GPa
glass depth 1.0 um, viscosity 1.0e+10 Pa s
glass shear modulus 30 GPa
densities: glass 2300, film 3000 kg/m3
total surface tension 1.0 N/m, seed 0.3 nm
EXAMPLE RESULTS
film stress 1.806 GPa, N 54.17 N/m
bending stiffness D 3.174e-13 N m = 1.981e+06 eV
fastest k 7.542 rad/um, k h 0.2263, k H 7.54
fastest wavelength 833 nm
cut-off wavelength 481 nm
largest growth rate 1.3618e-02 1/s, e-fold time 73.4 s
amplitude at 10 % loss of N: 9.49 nm
e-folds from seed 3.45, time 254 s
half-power band then: k/k_m from 0.729 to 1.249
NEGLECTED EFFECTS (change of fastest k, change of largest rate)
bond at lower face: -0.84 %, -1.24 %
transverse shear: +0.76 %, +0.46 %
surface tension: -0.93 %, -2.76 %
wave along <110> instead of <100>: -8.98 %, -8.98 %
plate modulus <100> 141.1, <110> 170.3 GPa
finite glass depth: drag change 0.0073 %
glass elasticity: rate x relaxation time 4.54e-03
gravity / compression term 7.3e-12
liquid inertia / viscous term 5.5e-23
film inertia / compression term 5.4e-24
reach of stress relief from a film edge 10.4 um
finished without a failed check
```
